Bloch-State Velocity in a Nonorthogonal Tight-Binding Basis, part 2

An electron in a perfect crystal, with fixed atoms and no applied field, is described by one-electron theory in a basis of overlapping atomic orbitals. The problem is to find the velocity of a band state from its orbital coefficients and the matrices of the model, and to see how this velocity is related to momentum.

Orbital φ_a is centred at τ_a within its cell, and R labels the cells. The Bloch sums carry the phase exp[ik·(R+τ_a)]. H(k) and S(k) are the Hamiltonian and overlap matrices between these sums, c is the column of coefficients c_a, and E is the band energy:

Hc = ESc. (6)

With ∂ the derivative along a chosen direction of k, the velocity of a nondegenerate band along that direction is

v = c†(∂H − E∂S)c / (ħ c†Sc). (8)

It is unchanged if τ_a is left out of the phases, or if the energy zero is moved, so that H becomes H+ΔS and E becomes E+Δ.

The Bloch function is ψ_k = exp(ik·r)u_k, where u_k is periodic and has unit norm in one cell. Within the basis, the coefficients of a time-dependent state obey

iħ S dc/dt = Hc. (17)

A packet built from one nondegenerate band is

Ψ(r,t) = ∫dk f(k,t)ψ_k(r), f = g(k)exp(−iEt/ħ). (18)

Let r in front of Ψ, and in ⟨r⟩, be the position component along the chosen direction. If g vanishes at the edge of the integration region, integration by parts gives

rΨ = ∫dk [(i∂f)ψ_k + f exp(ik·r) i∂u_k], (19)

and the packet centre moves as

⟨r⟩(t) = ⟨r⟩(0) + t ∫dk |g|²v / ∫dk |g|². (21)

The computed results also list a folded chain: identical atoms in a doubled cell, with unit spacing, ħ = 1, on-site energy −1, first-neighbour elements h₁ = −0.5 and s₁ = 0.1, and second-neighbour elements h₂ = −0.1 and s₂ = 0.03. At its crossing, k = π/2, the branch velocities are ±0.8828. A state confined to one sublattice gives zero, which belongs to neither branch.

**The relation to momentum**

For a Hamiltonian Ĥ = p²/2m + V(r) with a local potential and no spin–orbit coupling, the momentum divided by the mass is also a velocity. In a finite basis its expectation value need not equal (8). To find the difference, remove the plane-wave factor and define

H_k = exp(−ik·r) Ĥ exp(ik·r) = (p+ħk)²/2m + V(r), (22)

χ̃_a = Σ_R exp[−ik·(r−R−τ_a)] φ_a(r−R−τ_a). (23)

Then u_k = Σ_a c_aχ̃_a, and the matrices are integrals over one cell, H_ab = ⟨χ̃_a|H_k|χ̃_b⟩ and S_ab = ⟨χ̃_a|χ̃_b⟩. Differentiate each factor:

∂H_ab = ⟨∂χ̃_a|H_k|χ̃_b⟩ + ⟨χ̃_a|∂H_k|χ̃_b⟩ + ⟨χ̃_a|H_k|∂χ̃_b⟩,

∂S_ab = ⟨∂χ̃_a|χ̃_b⟩ + ⟨χ̃_a|∂χ̃_b⟩.

Multiply the first line by c_a*c_b and the second by −Ec_a*c_b, then sum. The terms containing derivatives of the basis functions are complex conjugates of each other, and they combine to give

ħv = ⟨u_k|∂H_k|u_k⟩ + 2Re Σ_a c_a*⟨∂χ̃_a|(H_k−E)u_k⟩.

From (22), ∂H_k = ħ(p+ħk)/m. Acting on u_k, the operator p+ħk has the same expectation value as p acting on ψ_k. Thus

ħv = ħ⟨p⟩/m + 2Re Σ_a c_a*⟨∂χ̃_a|(H_k−E)u_k⟩. (24)

The function (H_k−E)u_k is the error left in the Schrödinger equation. Equation (6) makes it orthogonal to every χ̃_a. It need not be orthogonal to ∂χ̃_a, which by (23) contains the orbital multiplied by −i(r−R−τ_a) and may lie outside the basis. The last term vanishes if the Bloch state solves the full equation, or if the derivatives of the basis functions lie within the span of the basis. It can also vanish by cancellation.

**A model with explicit orbitals**

The size of this term can be seen in one dimension, with ħ = m = 1 and cell length L = 3. Take the potential

V(x) = −1.5cos(2πx/L) + 0.3sin(4πx/L)

and the orbitals yⁿexp(−y²/2w²), where w = 0.9 and y is the signed displacement x minus the position of the orbital centre. The smaller basis has n = 0 centred at 0.3 and n = 1 centred at −0.2. At k = 0.5 its lowest band has v = 0.0920, whereas the momentum expectation is 0.2015. The residual term is −0.1095, and 0.2015−0.1095 = 0.0920, as (24) requires. Omitting the overlap derivative from (8) instead gives 0.2399.

At six equally spaced wave vectors from 0.2 to 0.9, both (8) and (24) agreed within 10⁻⁶ with finite differences of the band energy. So did (8) with the orbital positions left out of the Bloch phases. Over these points the largest difference between v and ⟨p⟩/m was 0.111. A basis with n = 0 to 4, all centred at 0.1, reduced it to 0.0064. In that basis, multiplying an orbital by y produces the next one, so only the orbital with n = 4 has a derivative outside the span.

The packet result was also tested with the smaller basis. The weight was

g = exp{[cos((k−0.5)L)−1]/(2×0.35²)},

which is periodic in k, as is the phase choice used for the Bloch functions, so the boundary terms in (19) cancel. Equation (17) was solved on a chain of 121 cells for a time of 60. The centre moved at 0.08639, equal to the average predicted by (21) at the printed precision. The same average without ∂S is 0.22488. The packet velocity differs from 0.0920 because the packet contains a range of wave vectors.

The motion within this model is therefore given by (8), even when the basis is too small for that velocity to equal ⟨p⟩/m. This does not make a poor basis accurate: its band may itself differ from the band of the full Hamiltonian. It does so here: at k = 0.5 the full Hamiltonian gives a velocity of about 0.185, twice the value in the smaller basis.

**A model of an indium oxide channel**

Consider an electron near the conduction-band edge of In₂O₃, a material used for oxide transistor channels. The model has one indium s orbital and three oxygen p orbitals on each of two oxygen sites. It uses the filled fluorite lattice, from which the real crystal structure can be obtained by leaving a quarter of the oxygen sites vacant and relaxing the atoms. The chosen parameters are rough, with energies measured from the vacuum level:

a = 0.506 nm, ε_s = −5.0 eV, ε_p = −8.0 eV,

V = 2.5 eV, s = −0.15.

Here V and s are the nearest-neighbour Hamiltonian and overlap elements for a p orbital pointing along the bond away from indium. Its negative lobe faces indium, hence the negative overlap. Spin–orbit coupling is omitted, so both spins have the same velocity.

The eight bonds from indium are d = (a/4)(σ₁,σ₂,σ₃), with each σ equal to ±1. The four with product +1 lead to one oxygen site and the four with product −1 to the other. For p orbital i on oxygen site o, define

B_oi(k) = 3^(−1/2) Σ_(σ in o) σ_i exp(ik·d). (25)

The matrix elements from s to p are VB_oi in H and sB_oi in S. The oxygen and indium rows of (6) are respectively

(E−ε_p)c_oi = (V−Es)B_oi*c_s,

(E−ε_s)c_s = (V−Es)Σ_oi B_oi c_oi.

Substituting the first in the second gives

(E−ε_s)(E−ε_p) = F(V−Es)², F = Σ_oi |B_oi|². (26)

To evaluate F, note that for each oxygen site the constant pattern and the three sign patterns σ_i on four bonds are mutually orthogonal, each with squared length four. The squared sums of the four phases over these patterns therefore add to 4×4 = 16. The constant pattern contributes 4+4G, where

G = cos(k_xa/2)cos(k_ya/2) + cos(k_ya/2)cos(k_za/2) + cos(k_za/2)cos(k_xa/2).

This follows by adding the cosines for the six pairs of bonds, whose end points differ by vectors such as (a/2)(0,1,±1). The three sign patterns contribute 12−4G for each site. With two sites and the factor 1/3 from (25),

F = 8 − (8/3)G. (27)

The same pattern sum gives F ≤ 32/3. The eigenvalues of S are 1 and 1±|s|√F, and s²F ≤ 0.24, so S is positive definite.

Near k = 0, G ≈ 3−a²k²/4 and F ≈ 2a²k²/3. Setting E = ε_s in the other factors of (26) gives the edge mass

ħ²/2m* = (2a²/3)(V−ε_ss)²/(ε_s−ε_p). (28)

Here V−ε_ss = 2.5−0.75 = 1.75 eV, and the right-hand side is 0.1742 eV nm². This corresponds to m* = 0.219 m₀.

**The velocity and its two contributions**

At k = 0.7 nm⁻¹ along [100], the band energy is −4.916 eV, or 84 meV above the edge. With c†Sc = 1, the two terms in (8) are

c†(∂H)c = 0.3353 eV nm,

−E c†(∂S)c = −0.0989 eV nm.

Their sum is 0.2364 eV nm, and division by ħ gives v = 3.59×10⁷ cm/s.

Equation (26) provides a calculation without eigenvectors. Differentiating both sides and collecting the terms in ∂E gives

∂E = (∂F)(V−Es)² / [2E−ε_s−ε_p+2Fs(V−Es)]. (29)

Along [100], F = (16/3)[1−cos(ka/2)], so F = 0.0834 and ∂F = 0.2377 nm. Also V−Es = 1.7626 eV. The numerator is 0.7385 eV² nm and the denominator 3.168−0.044 = 3.124 eV. Their ratio is again 0.2364 eV nm.

Leaving out ∂S, with the original energy zero, gives 5.09×10⁷ cm/s, an error of 42% relative to the full result. The reason is visible in this model: all the k dependence of both matrices comes from the same factors B_oi. The full velocity is proportional to V−Es and the incomplete one to V, with the same remaining factor, so

v(without ∂S)/v = V/(V−Es) = 2.5/1.7626 = 1.418. (30)

Moving the zero to the band edge changes V to V+5s = 1.75 eV and E to 0.084 eV. The denominator V−Es remains 1.7626 eV, and the error becomes −0.7%. The small error is a consequence of this choice of zero and of the small energy range, not a general reason to omit the term.

**Comparison with a real channel**

The mass of about 0.2 m₀ and the 3 eV separation are in the regime of In₂O₃, but the model is not a calculation of its full band structure. Multiplying both couplings by √(3/4), to represent the vacant oxygen sites on average, lowers the velocity by 24.5% at fixed k and fixed remaining parameters. Refitting the couplings to the same edge mass would remove much of this change. The average also ignores the ordering of the vacancies, which couples indium states folded into the larger cell and lowers the velocity slightly further: in the unrelaxed ordered cell it is about 27% below the filled-lattice value in total. The relaxation of the atoms and further orbitals cannot be assessed from these matrices. Nor can the difference between v and ⟨p⟩/m, because the orbitals have not been specified.

At the same |k|, the [111] velocity is only 0.2% below that along [100], while the parabolic value ħk/m* is 3.2% above the model value. Coupling to polar lattice vibrations may matter more. With rough dielectric constants of 4 and 9 and a phonon energy of 50 meV, the Fröhlich coupling is about 1.1. To first order in the coupling, the edge mass rises by one sixth of this value, or about 18%; at this coupling, higher orders add a few per cent more. The estimate is for a single electron near the band edge. At the density given below, the plasmon energy, about 0.13 eV with the same mass and a dielectric constant of 4, exceeds the phonon energy, so screening by other electrons weakens the coupling. A state 84 meV above the edge can also emit a phonon. The number is therefore a scale for the unscreened case, not a correction at 84 meV.

If k is taken as the zero-temperature Fermi radius, the electron density is 1.16×10¹⁹ cm⁻³; at 300 K the chemical potential for this density lies slightly lower. The energy above the edge is then 3.3 times the thermal energy at 300 K, and Fermi statistics are needed. In a 5 nm film with hard walls, the edge mass gives a lowest confinement energy of about 69 meV, comparable with the energy considered here; film subbands should replace the bulk states.

The velocity v of one state should not be read as the drift velocity of a device. The drift velocity is an average over all occupied states, whose velocities differ in size and direction, and scattering limits how far a field can shift their occupation. With the edge mass, a rough mobility of 100 cm²/Vs corresponds to a scattering time of 12 fs and a mean free path of 4.5 nm. The product of k and this path is 3.1, so even the picture of a well-defined wave vector between collisions is marginal. At 0.1 MV/cm, mobility times field is 1.0×10⁷ cm/s, less than a third of the band velocity, if the low-field mobility still applies. Equation (8) supplies the velocity of each state; the occupation of the states, and hence the current, requires a transport calculation. The computed values are collected in the numerical output below.

Computed results

```
1D test, units hbar = m = 1, cell length 3.0
1D k = 0.5, band energy = -0.24593
1D group velocity = 0.09196
1D velocity without dS term = 0.23992
1D momentum expectation p/m = 0.20146
1D basis residual term = -0.10950
1D max |v - p/m|, 2 orbitals = 1.108e-01
1D max |v - p/m|, 5 orbitals = 6.372e-03
1D packet velocity, propagated = 0.08639
1D packet velocity, formula = 0.08639
1D packet, without dS term = 0.22488
Folded chain branch velocities = -0.8828, 0.8828
Folded chain, one arbitrary vector = 0.0000
Cell edge a = 0.506 nm
eps_s = -5.0 eV, eps_p = -8.0 eV
V_sp = 2.5 eV, overlap S_sp = -0.15
Gap at zone centre = 3.00 eV
Edge mass = 0.2187 m0
k along [100] = 0.7 1/nm
Band energy E = -4.91596 eV
Energy above edge = 84.04 meV
c+ dH c = 0.33532 eV nm
-E c+ dS c = -0.09890 eV nm
dE/dk = 0.23641 eV nm
Weight |c_s|^2 (c+Sc = 1) = 0.9872
Group velocity = 3.5917e+07 cm/s
Without dS, zero at vacuum = 5.0944e+07 cm/s
  error = 41.84 %
Without dS, zero at band edge = 3.5660e+07 cm/s
  error = -0.72 %
Edge limit of ratio without/with dS = 1.4286
Missing O sites: velocity change = -24.5 %
[111] against [100] velocity = -0.172 %
Parabolic velocity error = 3.19 %
Density with k as Fermi radius = 1.158e+19 cm^-3
Energy above edge / kT at 300 K = 3.25
Rough eps_inf, eps_static = 4.0, 9.0
Rough phonon energy = 50 meV
Polaron coupling alpha = 1.07
Polaron mass increase alpha/6 = 18 %
Rough mobility = 100 cm2/Vs
Scattering time = 12.4 fs
Mean free path = 4.47 nm, k*path = 3.13
Field = 0.1 MV/cm, mobility*field = 1.00e+07 cm/s
Interband tunnelling exponent = 978
Confinement energy, 5 nm film = 69 meV
```
